# Light along the axis of an oriented chiral unit

**Student:** For a solution I need the trace of one tensor, $G'$. Why should an oriented sample need a quadrupole term as well?

**Lecturer:** Because orientation keeps terms that tumbling removes. Let me fix conventions, state the result, and derive it twice.

Units are SI, and complex fields vary as $e^{i(kz-\omega t)}$. Identical oriented units have number density $N$ and respond to the macroscopic field. Their ground state is nondegenerate with real wavefunctions, spin is left out, and $\omega$ matches no transition frequency $\omega_j$. Write $X^{0j}=\langle 0|X|j\rangle$. With charges $q$ of mass $m_q$,

$$\mu_\alpha=\sum q r_\alpha,\quad \mathbf m=\sum\frac{q}{2m_q}\mathbf r\times\mathbf p,\quad \Theta_{\alpha\beta}=\frac12\sum q(3r_\alpha r_\beta-r^2\delta_{\alpha\beta}).$$

The response tensors are sums over excited states $j$:

$$\alpha_{\alpha\beta}=\frac2\hbar\sum_j\frac{\omega_j\,\mu_\alpha^{0j}\mu_\beta^{j0}}{\omega_j^2-\omega^2},\qquad A_{\alpha,\beta\gamma}=\frac2\hbar\sum_j\frac{\omega_j\,\mu_\alpha^{0j}\Theta_{\beta\gamma}^{j0}}{\omega_j^2-\omega^2},$$

$$G'_{\alpha\beta}=-\frac2\hbar\sum_j\frac{\omega\,\mathrm{Im}(\mu_\alpha^{0j}m_\beta^{j0})}{\omega_j^2-\omega^2}.$$

Let a threefold axis lie along $z$, so that $\alpha_{xx}=\alpha_{yy}$ and $\alpha_{xy}=0$ for the unit. The claim is

$$\boxed{\frac{\varphi}{l}=\frac12\mu_0\omega N\mathcal R_z,\qquad \mathcal R_z=G'_{xx}+G'_{yy}+\frac{\omega}{3}\left(A_{x,yz}-A_{y,xz}\right)}$$

where $\varphi$ is the turn of the polarisation from $x$ towards $y$ over a path $l$. An observer facing the source sees a positive $\varphi$ as anticlockwise.

## Route 1: multipoles and wave modes

**Student:** Start with the coupling. Which terms do you keep?

**Lecturer:** Those that give an effective polarisation up to first order in $k$:

$$H_1=-\mu_\alpha E_\alpha-m_\alpha B_\alpha-\frac13\Theta_{\alpha\beta}\nabla_\alpha E_\beta .$$

The fields are taken at the unit's origin. The trace of the quadrupole would multiply $\nabla\cdot\mathbf E$, which is zero for this transverse wave.

For a perturbation $-Vf e^{-i\omega t}$, first-order perturbation theory gives

$$\langle X\rangle=\frac f\hbar\sum_j\left[\frac{X^{0j}V^{j0}}{\omega_j-\omega}+\frac{V^{0j}X^{j0}}{\omega_j+\omega}\right].$$

Matrix elements of $\mu$ and $\Theta$ are real and symmetric. Those of $\mathbf m$ are imaginary and antisymmetric, which turns the sum of the two fractions into a difference. Hence

$$\mu_\alpha=\alpha_{\alpha\beta}E_\beta+\frac13A_{\alpha,\beta\gamma}\nabla_\beta E_\gamma-iG'_{\alpha\beta}B_\beta,$$
$$m_\alpha=iG'_{\beta\alpha}E_\beta,\qquad \Theta_{\alpha\beta}=A_{\gamma,\alpha\beta}E_\gamma .$$

**Student:** You dropped the magnetic moment induced by $\mathbf B$.

**Lecturer:** It is proportional to $k$, and the curl that turns it into a current brings another $k$. The quadrupole induced by a field gradient is second order for the same reason.

The current is $N(\dot{\boldsymbol\mu}+\nabla\times\mathbf m)$ minus $\frac N3\nabla_\beta\dot\Theta_{\alpha\beta}$. Dividing by $-i\omega$ gives the effective polarisation $P_\alpha=N a_{\alpha\beta}E_\beta$. To find $a_{xy}$, switch on $E_y$ alone. Faraday's law gives $B_x=-(k/\omega)E_y$, and four terms appear:

| Source | Contribution to $a_{xy}$ |
|---|---|
| $\mu_x$ driven by the gradient of $E_y$ | $\frac{ik}{3}A_{x,yz}$ |
| $\mu_x$ driven by $B_x$ | $\frac{ik}{\omega}G'_{xx}$ |
| gradient of $\Theta_{xz}$ | $-\frac{ik}{3}A_{y,xz}$ |
| curl of $m_y$ | $\frac{ik}{\omega}G'_{yy}$ |

Their sum is $a_{xy}=i(k/\omega)\mathcal R_z$. Exchanging $x$ and $y$ reverses the sign of $\mathbf B$ relative to $\mathbf E$, of the curl term, and of the $A$ difference, so $a_{yx}=-a_{xy}$. In $a_{xx}$ the first-order terms are $\frac{ik}{3}(A_{x,xz}-A_{x,xz})$ and $-\frac{ik}{\omega}(G'_{xy}-G'_{xy})$, both zero. The same happens in $a_{yy}$.

**Student:** That is a matrix element. Where is the rotation?

**Lecturer:** In the wave equation $k^2\mathbf E=(\omega^2/c^2)\mathbf E+\mu_0\omega^2\mathbf P$. Insert $E_y=\sigma iE_x$ with $\sigma=\pm1$, and put $\kappa=\frac12\mu_0\omega N\mathcal R_z$:

$$k_\sigma^2+2\sigma\kappa k_\sigma-k_0^2=0,\qquad k_0^2=\frac{\omega^2}{c^2}+\mu_0\omega^2N\alpha_{xx}.$$

The forward roots are $k_\sigma=-\sigma\kappa+\sqrt{k_0^2+\kappa^2}$, so $k_+-k_-=-2\kappa$. The mean refractive index has dropped out. A wave polarised along $x$ at $z=0$ is half the sum of the two modes:

$$\frac12\left[\binom{1}{i}e^{ik_+z}+\binom{1}{-i}e^{ik_-z}\right]=e^{i(k_++k_-)z/2}\binom{\cos\kappa z}{\sin\kappa z}.$$

The polarisation turns by $\kappa$ per unit length. That is the boxed result.

## Route 2: one current operator and a thin slice

**Student:** My worry is the multipole Hamiltonian. If its quadrupole factor were wrong, the $A$ terms in the result would be wrong.

**Lecturer:** Then drop it. Couple the charges to a transverse vector potential, with $\mathbf E=i\omega\mathbf A$, and define for $\alpha=x,y$

$$J_\alpha(k)=\sum\frac{q}{m_q}p_\alpha e^{ikz},\qquad H_1=-J_\alpha(k)A_\alpha e^{-i\omega t}.$$

The current amplitude at wavevector $k$ is $N\langle J_\alpha(-k)\rangle$ plus a diamagnetic term. In the diamagnetic term $e^{ikz}$ meets $e^{-ikz}$, so it is independent of $k$ and diagonal in $x,y$. It cannot enter $a_{xy}$. Since $\mathbf P$ is the current divided by $-i\omega$, we have $a_{xy}=\Pi_{xy}/\omega^2$ with

$$\Pi_{xy}=\frac1\hbar\sum_j\left[\frac{J_x(-k)^{0j}J_y(k)^{j0}}{\omega_j-\omega}+\frac{J_y(k)^{0j}J_x(-k)^{j0}}{\omega_j+\omega}\right].$$

Now expand $J_\alpha(k)=J_\alpha+ikK_\alpha$ with $K_\alpha=\sum(q/m_q)zp_\alpha$. Matrix elements of $J$ and $K$ are imaginary and antisymmetric, so their products are symmetric and the fractions add:

$$\Pi^{(1)}_{xy}=\frac{2ik}{\hbar}\sum_j\frac{\omega_j\,C_j}{\omega_j^2-\omega^2},\qquad C_j=J_x^{0j}K_y^{j0}-K_x^{0j}J_y^{j0}.$$

**Student:** I see neither a magnetic dipole nor a quadrupole.

**Lecturer:** Both sit inside $K$. Split $zp_y$ into its antisymmetric and symmetric halves. With a local potential, the symmetric half is a time derivative:

$$K_y=-m_x+\frac13\dot\Theta_{yz},\qquad K_x=m_y+\frac13\dot\Theta_{xz},\qquad J_\alpha=\dot\mu_\alpha .$$

The hypervirial relation $\dot X^{j0}=i\omega_jX^{j0}$, and its partner $\dot X^{0j}=-i\omega_jX^{0j}$, then give

$$C_j=-\omega_j\,\mathrm{Im}\left(\mu_x^{0j}m_x^{j0}+\mu_y^{0j}m_y^{j0}\right)+\frac{\omega_j^2}{3}\left(\mu_x^{0j}\Theta_{yz}^{j0}-\mu_y^{0j}\Theta_{xz}^{j0}\right).$$

**Student:** The powers of $\omega_j$ don't match $G'$ and $A$.

**Lecturer:** Split the frequency factor:

$$\frac{\omega_j}{\omega_j^2-\omega^2}=\frac1{\omega_j}+\frac{\omega^2}{\omega_j(\omega_j^2-\omega^2)}.$$

The second part turns the sum into $ik\omega\mathcal R_z$, term by term. The first part leaves $ikS$, with $S=\frac2\hbar\sum_jC_j/\omega_j$. Use $J_x^{0j}/\omega_j=-i\mu_x^{0j}$ and $J_y^{j0}/\omega_j=i\mu_y^{j0}$, then close the sum over states:

$$S=-\frac{i}{\hbar}\langle[\mu_x,K_y]+[K_x,\mu_y]\rangle=0 .$$

Both commutators vanish because $x$ commutes with $zp_y$, and $y$ with $zp_x$. So $a_{xy}=i(k/\omega)\mathcal R_z$. Exchanging $x$ and $y$ in $C_j$ reverses its sign, so $a_{yx}=-a_{xy}$ at this order.

**Student:** And now the same wave equation?

**Lecturer:** No, a slice of thickness $dz$. Put the symmetric response into a background with wavenumber $k$. The antisymmetric part gives the slice a current density $j_x=-i\omega Na_{xy}E_y=Nk\mathcal R_zE_y$. A current sheet radiates the forward field $-(\mu_0\omega/2k)\,j\,dz$, as follows from the jump in $\partial_zE$ across it. Therefore

$$dE_x=-\kappa E_y\,dz,\qquad dE_y=+\kappa E_x\,dz .$$

These equations rotate $\mathbf E$ from $x$ towards $y$ by $\kappa$ per unit length. The backward wave is of order $\mathcal R_z$, and its return to the forward wave is of order $\mathcal R_z^2$, which this route drops. The box follows again.

## Moving the origin, and tumbling

**Student:** $G'$ changes when I move the origin. How can it be part of an observable?

**Lecturer:** Move the origin by $\mathbf a$. For transitions, $\mathbf m$ changes by $-\frac12\mathbf a\times\dot{\boldsymbol\mu}$, and $\Theta_{yz}$ by $-\frac32(a_y\mu_z+a_z\mu_y)$. The hypervirial relation converts $\dot{\boldsymbol\mu}$ into $\boldsymbol\mu$, and for a general $\alpha$

$$\Delta(G'_{xx}+G'_{yy})=\frac\omega2(a_y\alpha_{xz}-a_x\alpha_{yz}),$$
$$\frac\omega3\Delta(A_{x,yz}-A_{y,xz})=-\frac\omega2(a_y\alpha_{xz}-a_x\alpha_{yz}).$$

The sum is unchanged. Both shifts of the contributions to $\mathcal R_z$ scale as $\omega a\alpha$.

**Student:** What if my basis set breaks the hypervirial relation?

**Lecturer:** Then $\Delta G'$ contains a mixed dipole–velocity response in place of $\omega\alpha$, and the proof of cancellation is lost. In Route 2, before $K$ is split, a shift sends $K_\alpha$ to $K_\alpha-a_zJ_\alpha$. The two changes in $C_j$ cancel as they stand. But a truncated set of states may leave $S\ne0$, which adds $S/\omega$ to $\mathcal R_z$. Subtracting the static value of $\Pi^{(1)}_{xy}$ removes it.

**Student:** And how does the solution result come back?

**Lecturer:** For light along a unit vector $\mathbf n$, the same scalar reads

$$\mathcal R(\mathbf n)=G'_{\alpha\alpha}-n_\alpha G'_{\alpha\beta}n_\beta+\frac\omega3\epsilon_{\alpha\beta\gamma}A_{\alpha,\beta\delta}n_\gamma n_\delta .$$

The symmetric matrix of this quadratic form is the Buckingham–Dunn tensor. Averaging over directions replaces $n_\gamma n_\delta$ by $\delta_{\gamma\delta}/3$. The last term becomes $\epsilon_{\alpha\beta\gamma}A_{\alpha,\beta\gamma}=0$, since $A$ is symmetric in its last two indices. What remains is $\frac23G'_{\alpha\alpha}$.

## A model crystal with a threefold axis

**Student:** Give me a size.

**Lecturer:** Take a model crystal with an assumed rotation of magnitude 20 deg/mm at 589 nm. Give it the compiled lattice constants of alpha-quartz, $a=$ 4.9137 Å and $c_\ell=$ 5.4047 Å (Sutter 2016). Treat one cell as the unit, so $1/N=\frac{\sqrt3}{2}a^2c_\ell=$ 113 Å³. Inverting the box gives

$$\frac{|\mathcal R_z|}{4\pi\varepsilon_0\omega}=\frac{|\varphi|}{l}\,\frac{\lambda^2}{8\pi^3N},$$

which is 0.552 Å⁴ per cell. The circular modes differ in refractive index by $2|\kappa|c/\omega=$ 6.54 × 10⁻⁵.

**Student:** Could the quadrupole part be a small correction in a structure like this?

**Lecturer:** Test it on a model. One harmonic charge moves along $x$ at height $z_1$. An identical one moves along $y$ at $z_2$, and a bilinear term couples them. Here $m_x=-\frac12z_2\dot\mu_y$ and $m_y=\frac12z_1\dot\mu_x$, while $\Theta_{yz}=\frac32z_2\mu_y$ and $\Theta_{xz}=\frac32z_1\mu_x$. Substitution gives

$$G'_{xx}+G'_{yy}=\frac\omega2(z_2-z_1)\alpha_{xy},\qquad \mathcal R_z=\omega(z_2-z_1)\alpha_{xy}.$$

The quadrupole supplies half. Omitting it would halve the model's rotation.

**Student:** But this pair has $\alpha_{xy}\ne0$, and you excluded that.

**Lecturer:** For one pair, yes. Place three pairs in the cell, turned by 120° from one to the next about $z$. The symmetric in-plane parts average to a multiple of the identity, while the antisymmetric parts add. With an assumed spacing $z_2-z_1=c_\ell/3$, the model reproduces the assumed rotation if each pair has $|\alpha_{xy}|/4\pi\varepsilon_0=$ 0.102 Å³. That value belongs to the model, not to quartz.

**Student:** Which linear-response solution gives me $\mathcal R_z$?

**Lecturer:** At each frequency, the one for the perturbation $\mu_x$ is enough. A turn by 120° about $z$ leaves the unit's tensors unchanged, so $G'_{xx}=G'_{yy}$ and $A_{x,yz}=-A_{y,xz}$. Hence $\mathcal R_z=2\left(G'_{xx}+\frac\omega3A_{x,yz}\right)$, and you contract the solution with $m_x$ and $\Theta_{yz}$.

## What each route assumes

**Student:** So what exactly have I accepted?

**Lecturer:** Both routes share the opening premises: linear response, real wavefunctions, no spin, no absorption, units driven by the macroscopic field, a threefold axis along the light, and a response expanded to first order in $k$.

| | Route 1 | Route 2 |
|---|---|---|
| Coupling | multipole Hamiltonian with $\mu$, $m$, $\Theta$ | minimal coupling to a transverse potential |
| Potential acting on the charges | enters through the states and frequencies $\omega_j$ in the response sums | local, so that $J_\alpha=\dot\mu_\alpha$ |
| Hypervirial relation | for the dipole, to prove origin independence | for dipole and quadrupole, to reach $G'$ and $A$ |
| Complete set of states | not used after the response sums are written | used to prove $S=0$ |
| Propagation | circular modes of the wave equation, with $\kappa$ kept to all orders | forward radiation from slices, to first order in $\mathcal R_z$ |

Route 1 takes the multipole coupling as its premise. Route 2 obtains the factor $\frac13$ and the relative sign of $G'$ and $A$ from a single current operator.